# Cubic anharmonicity at tetrahedral sites: comments on the (442) reflection of germanium

**The statement under comment.** An atom on a tetrahedral site of the diamond structure is displaced by $\mathbf u=(x,y,z)$, measured along the cubic axes. Its potential energy is

$$V=\tfrac12\alpha u^2+\beta xyz,\qquad \alpha>0. \tag{1}$$

Its temperature factor $\tau(\mathbf Q)=\langle e^{i\mathbf Q\cdot\mathbf u}\rangle$ is then

$$\tau=e^{-W}\left[1+\frac{i\beta (k_BT)^2}{\alpha^3}Q_xQ_yQ_z\right],\qquad W=\frac{k_BT\,Q^2}{2\alpha}, \tag{2}$$

and the reflections with $h,k,l$ even and $h+k+l=4n+2$ acquire the structure factor

$$F=(-1)^{n+1}\,8f\,\frac{\beta(k_BT)^2}{\alpha^3}\left(\frac{2\pi}{a}\right)^3 hkl\;e^{-W}. \tag{3}$$

**Conventions.** The scattering vector is $\mathbf Q=(2\pi/a)(h,k,l)$, with $a$ the edge of the cubic cell. Phases are written $e^{+i\mathbf Q\cdot\mathbf r}$. The factor $e^{-W}$ multiplies amplitudes, so intensities carry $e^{-2W}$. The letter $n$ is an integer, and $F$ refers to the cubic cell with its eight atoms.

**Premises.**

- Each atom moves classically in its own one-particle potential, expanded up to third order in the displacement.
- The parameters $\alpha$, $\beta$ and $a$ do not depend on temperature.
- Averages are taken to first order in $\beta$.
- The Bragg amplitude is the sum of $f\,e^{i\mathbf Q\cdot\mathbf r_j}\tau_j$ over the cell, with one real scattering amplitude $f$, even in $\mathbf Q$, for all atoms.

## Comment 1. On "the potential is $\tfrac12\alpha u^2+\beta xyz$"

The site has the point group $\bar43m$. It contains the twofold rotations about the cubic axes and the threefold rotations about the body diagonals.

Take a monomial $x^py^qz^r$. The twofold rotation about $x$ reverses $y$ and $z$ and multiplies the monomial by $(-1)^{q+r}$. Invariance requires $q+r$ to be even. The other two axes require $p+r$ and $p+q$ to be even. Hence $p$, $q$ and $r$ are all even or all odd.

- Degree 1 offers no such monomial, so there is no linear term.
- Degree 2 offers $x^2$, $y^2$ and $z^2$. The threefold rotations permute them, so their coefficients are equal, and the term is $\tfrac12\alpha u^2$.
- Degree 3 offers $xyz$ and nothing else, because three even exponents cannot add up to 3.

The remaining operations of the group are mirror planes such as $x\leftrightarrow y$ and fourfold rotoinversions such as $(x,y,z)\to(y,-x,-z)$. Both leave $xyz$ and $u^2$ unchanged. The term $\beta xyz$ is therefore allowed, and equation (1) is the general form to third order, up to a constant.

## Comment 2. On "the two sites have opposite $\beta$"

Put the origin at the midpoint of a bond. The two atoms of the primitive cell then sit at $\pm\mathbf d$, with $\mathbf d=(a/8)(1,1,1)$. The inversion $\mathbf r\to-\mathbf r$ about this midpoint is a symmetry of the crystal.

It carries the atom at $\mathbf d+\mathbf u$ to the position $-\mathbf d-\mathbf u$. A displacement $\mathbf u$ on the first site is thus equivalent to the displacement $-\mathbf u$ on the second, and

$$V_-(\mathbf u)=V_+(-\mathbf u)=\tfrac12\alpha u^2-\beta xyz .$$

The quadratic term keeps its sign because it is even. The cubic term reverses because it is odd. From here on $\beta$ denotes the coefficient at $+\mathbf d$.

## Comment 3. On "insert $V$ into the Boltzmann factor"

With equation (1) taken literally and $\beta\neq0$, the integral of $e^{-V/k_BT}$ over all displacements diverges. There is a cone of directions in which $\beta xyz$ is negative, and along them the cubic term overtakes the quadratic one, so $V\to-\infty$.

The well around the site can be described precisely. On a sphere of radius $r$ the product $xyz$ lies between $\pm r^3/(3\sqrt3)$, with the extremes at $|x|=|y|=|z|$. The lowest potential on that sphere is

$$V_{\min}(r)=\tfrac12\alpha r^2-\frac{|\beta|r^3}{3\sqrt3}.$$

Its derivative $\alpha r-|\beta|r^2/\sqrt3$ vanishes at $r_b=\sqrt3\,\alpha/|\beta|$, where

$$V_b=\frac{3\alpha^3}{2\beta^2}-\frac{\alpha^3}{\beta^2}=\frac{\alpha^3}{2\beta^2}. \tag{4}$$

Every path from the site to large distance crosses the sphere of radius $r_b$, and on that sphere $V\ge V_b$. So $V_b$ is the barrier of the well.

Equation (2) is to be read as an expansion in $\beta$, performed under the integral and integrated term by term. Each term is a polynomial times a Gaussian, so each integral converges.

## Comment 4. On "to first order in $\beta$"

The expansion needs a dimensionless parameter. Let $s=k_BT/\alpha$, which is the mean square displacement along one axis for $\beta=0$. With $x=\sqrt s\,\xi$, $y=\sqrt s\,\eta$ and $z=\sqrt s\,\zeta$,

$$\frac{V}{k_BT}=\tfrac12(\xi^2+\eta^2+\zeta^2)+g\,\xi\eta\zeta,\qquad g=\frac{\beta s^{3/2}}{k_BT}=\beta\sqrt{\frac{k_BT}{\alpha^3}}. \tag{5}$$

In the harmonic ensemble $\xi,\eta,\zeta$ are independent with unit variance, so the root mean square of $g\,\xi\eta\zeta$ is $|g|$. Equation (4) becomes $V_b/k_BT=1/(2g^2)$. A small $|g|$ thus means both a small cubic energy at typical displacements and a barrier high above $k_BT$.

To first order the Boltzmann factor is $e^{-(\xi^2+\eta^2+\zeta^2)/2}(1-g\,\xi\eta\zeta)$. The correction is odd in $\xi$ and integrates to zero, so the normalisation keeps its harmonic value. With $\langle\cdot\rangle_0$ for the harmonic average,

$$\tau=\langle e^{i\mathbf Q\cdot\mathbf u}\rangle_0-g\,\langle\xi\eta\zeta\,e^{i\mathbf Q\cdot\mathbf u}\rangle_0. \tag{6}$$

## Comment 5. On "the averages are elementary"

Both averages in (6) factorise into one-dimensional ones. Write $q_x=Q_x\sqrt s$ and likewise for $y$ and $z$, and let $J(q)=\langle e^{iq\xi}\rangle_0$.

Since $\xi e^{-\xi^2/2}=-\,d(e^{-\xi^2/2})/d\xi$, integration by parts gives

$$\langle\xi e^{iq\xi}\rangle_0=\left\langle\frac{d}{d\xi}e^{iq\xi}\right\rangle_0=iq\,J(q).$$

Differentiation of $J$ under the integral gives $J'=i\langle\xi e^{iq\xi}\rangle_0=-qJ$. With $J(0)=1$ the solution is $J=e^{-q^2/2}$. Therefore

$$\langle e^{iq\xi}\rangle_0=e^{-q^2/2},\qquad \langle\xi e^{iq\xi}\rangle_0=iq\,e^{-q^2/2}. \tag{7}$$

The product of three factors of the second kind contains $i^3=-i$. Equation (6) becomes

$$\tau=e^{-(q_x^2+q_y^2+q_z^2)/2}\left[1-g(-i)\,q_xq_yq_z\right]=e^{-W}\left[1+ig\,q_xq_yq_z\right]. \tag{8}$$

The plus sign comes from two minus signs, one from the Boltzmann factor and one from $i^3$. Restoring dimensions,

$$g\,q_xq_yq_z=\frac{\beta s^{3/2}}{k_BT}\,s^{3/2}Q_xQ_yQ_z=\frac{\beta(k_BT)^2}{\alpha^3}Q_xQ_yQ_z\equiv B,$$

and $W=sQ^2/2=k_BTQ^2/(2\alpha)$. This is equation (2).

## Comment 6. On "the factor $T^2$"

The power of $T$ can be read from a single moment. To first order

$$\langle xyz\rangle=-\frac{\beta}{k_BT}\langle x^2y^2z^2\rangle_0=-\frac{\beta s^3}{k_BT}=-\frac{\beta(k_BT)^2}{\alpha^3}.$$

Three mean squares supply $T^3$, and the Boltzmann exponent removes one power.

The moment also checks the sign of (2). In the power series of $e^{i\mathbf Q\cdot\mathbf u}$ the cubic term is $(i^3/6)(\mathbf Q\cdot\mathbf u)^3$, and the product $xyz$ occurs six times in the cube. Its contribution to $\tau$ is $-iQ_xQ_yQ_z\langle xyz\rangle$, which equals $+iB$.

## Comment 7. On "summing over the cell"

The cubic cell consists of the pair at $\pm\mathbf d$, repeated by the four face-centring translations. These contribute the factor

$$S=1+(-1)^{h+k}+(-1)^{k+l}+(-1)^{l+h}.$$

If the indices have one parity, $S=4$. If they are mixed, one of the three sums is even and two are odd, so $S=0$.

Let $\varphi=\mathbf Q\cdot\mathbf d=\pi(h+k+l)/4$. By Comment 2 the atom at $-\mathbf d$ has $-B$ in place of $B$. For unmixed indices

$$F=4fe^{-W}\left[e^{i\varphi}(1+iB)+e^{-i\varphi}(1-iB)\right]=8fe^{-W}\left[\cos\varphi-B\sin\varphi\right]. \tag{9}$$

When $h+k+l=4n+2$, an even sum, unmixed indices must all be even. Then $\varphi=n\pi+\pi/2$, so $\cos\varphi=0$ and $\sin\varphi=(-1)^n$. What remains is $F=(-1)^{n+1}8fBe^{-W}$. Inserting $Q_xQ_yQ_z=(2\pi/a)^3hkl$ gives equation (3).

When $h+k+l=4n$, $\sin\varphi=0$ and the cubic term drops out at this order. When all indices are odd, $|\cos\varphi|=|\sin\varphi|$, and the amplitude is multiplied by $1-B\tan\varphi$ with $\tan\varphi=\pm1$.

## Comment 8. On "opposite signs are essential"

Shift the origin onto the atom formerly at $-\mathbf d$. Every term acquires the common factor $e^{i\varphi}$, which leaves $|F|$ unchanged. The second atom now has the phase $e^{2i\varphi}=e^{i\pi(h+k+l)/2}$, which is $-1$ for $h+k+l=4n+2$.

Let the two sites carry independent values $B_1$ (at the new origin) and $B_2$. Then

$$F=4fe^{-W}\left[(1+iB_1)-(1+iB_2)\right]=4ife^{-W}(B_1-B_2).$$

The harmonic parts cancel. Equal cubic terms would cancel too. Opposite ones, $B_1=-B$ and $B_2=B$, add to $|F|=8f|B|e^{-W}$.

The sign convention for phases has no influence either. Replacing $\mathbf Q$ by $-\mathbf Q$ reverses both $\varphi$ and $B$, and (9) is unchanged.

## Comment 9. On "higher orders"

The term of order $\beta^m$ in the numerator of $\tau$ is proportional to $\langle(\xi\eta\zeta)^me^{i\mathbf Q\cdot\mathbf u}\rangle_0$. Under $\mathbf u\to-\mathbf u$ the factor $(\xi\eta\zeta)^m$ is even for even $m$ and odd for odd $m$. Even orders are therefore real and odd orders imaginary. The normalisation contains even orders alone.

The inversion argument of Comment 2 gives $\tau_-=\tau_+^*$. For $h+k+l=4n+2$ it follows that

$$F=4f\left[e^{i\varphi}\tau_++e^{-i\varphi}\tau_+^*\right]=(-1)^{n+1}8f\,\mathrm{Im}\,\tau_+ .$$

With $V$ as in (1), the first correction to (3) is of order $\beta^3$.

If one index is zero, for instance $l=0$, each odd order contains the factor $\langle\zeta^m\rangle_0=0$. The reflection (600) then has zero amplitude at every order of this expansion. The reflection (442) has the same $|\mathbf Q|$, because $4^2+4^2+2^2=6^2$, and a nonzero product $hkl=32$.

## Comment 10. On "$f$ is even in $\mathbf Q$"

The same site symmetry that permits $\beta xyz$ permits an odd part in a rigid atomic charge density. Write $f_\pm=f_0\pm if_1$ for the two sites, with real $f_0$ and $f_1$. This is the form required by a real density and the inversion. Then

$$(f_0+if_1)(1+iB)=(f_0-f_1B)+i(f_1+f_0B),$$

and for $h+k+l=4n+2$ the amplitude is

$$F=(-1)^{n+1}8e^{-W}(f_1+f_0B).$$

If $f_0$ and $f_1$ are independent of temperature, the static part varies as $e^{-W}$ and the anharmonic part as $T^2e^{-W}$. The premise $f_1=0$ holds for neutron scattering by point nuclei, where $f$ is a constant scattering length.

## Comment 11. On "the reflection grows on heating"

At fixed $hkl$, $f$, $\alpha$, $\beta$ and $a$, equation (3) has the form $T^2e^{-W}$ with $W\propto T$. Hence

$$\frac{d\ln|F|}{d\ln T}=2-W. \tag{10}$$

The amplitude rises with temperature while $W<2$ and falls beyond. An allowed reflection with $h+k+l=4n$ has $d\ln|F|/d\ln T=-W$ and falls throughout.

## Comment 12. On "take $\alpha$ from the Debye temperature"

In a harmonic crystal of $N$ atoms of mass $M$, each of the $3N$ modes has the classical mean square normal coordinate $k_BT/\omega^2$. The transformation to normal coordinates is orthogonal, so the sum of $M\langle u^2\rangle$ over all atoms and axes equals the sum of $k_BT/\omega^2$ over all modes. In the diamond structure all atoms are equivalent and the three axes are equivalent at each site. Every term on the left is the same, and

$$s=\frac{k_BT}{M}\,\overline{\omega^{-2}} .$$

The Debye spectrum with three modes per atom has the normalised density $3\omega^2/\omega_D^3$ up to $\omega_D=k_B\Theta/\hbar$. It gives $\overline{\omega^{-2}}=3/\omega_D^2$. Since $s=k_BT/\alpha$,

$$\alpha=\frac{M\omega_D^2}{3}=\frac{Mk_B^2\Theta^2}{3\hbar^2}. \tag{11}$$

The classical premise can be tested on the harmonic part. A quantum oscillator has the classical mean square multiplied by $v\coth v$, with $v=\hbar\omega/(2k_BT)$. The weight $\omega^2\cdot\omega^{-2}$ is uniform in $\omega$, so the ratio of quantum to classical mean squares is

$$R_s=\int_0^1\frac{\Theta t}{2T}\coth\!\left(\frac{\Theta t}{2T}\right)dt. \tag{12}$$

## Comment 13. The numbers for (442) in germanium

**Inputs.** The temperature is 600 K and the atomic mass 72.63 amu. The compiled Debye temperature of germanium is 373 K (Råsander 2015, temperature not stated), read here as the cutoff of a spectrum with three modes per atom. The cell edge is an assumed 5.7 Å. The cubic coefficient at $+\mathbf d$ is an assumed −2 eV/Å³. The amplitudes below therefore belong to this model.

**The well.** Equation (11) gives $\alpha$ = 95.9 N/m. The root mean square displacement along one axis is $\sqrt s$ = 9.30 pm. Equation (12) puts the quantum mean square 1.1 percent above the classical one. The expansion parameter is $|g|$ = 0.0311, and the barrier (4) is 26.8 eV, which is 518 times $k_BT$.

**The amplitude.** For (442), $h+k+l=10$, so $n=2$ and $F=-8fBe^{-W}$. The two ingredients are

- $W$ = 0.189, from $Q^2=36\,(2\pi/a)^2$;
- $B$ = −0.00107, from $hkl=32$.

The amplitude relative to eight atoms at rest scattering in phase is

$F/(8f)$ = 8.85 × 10⁻⁴,

and the corresponding intensity ratio is 7.84 × 10⁻⁷.

**The truncation.** The first-order value can be compared with an integral that keeps the full Boltzmann factor. Restrict $\zeta$ to the interval from $-6$ to $6$ and leave $\xi$ and $\eta$ free. Since $|g\zeta|<1$ on this interval, the integral over $\xi$ and $\eta$ is Gaussian and converges. The integral over $\zeta$ is done numerically. The resulting $\mathrm{Im}\,\tau$ is 1.0034 times the first-order value $Be^{-W}$.

**The temperature course.** Equation (10) gives $d\ln|F|/d\ln T$ = 1.81. At this temperature the (442) amplitude of the model increases on heating, while the amplitude of (600), at the same $|\mathbf Q|$, remains zero.